Damping of a ferrimagnet near angular-momentum compensation

**Problem**

A perpendicular ferrimagnetic film has two sublattices, i = 1, 2, with unit vectors m_i, magnetizations M_i and Gilbert damping constants α_i. With γ_i = g_i μ_B/ħ, the angular-momentum densities are s_i = M_i/γ_i. The motion is uniform, and the energy density is

u = E m1·m2 − Σ K_i m_iz² − B_a Σ M_i m_iz + (μ0/2)(Σ M_i m_iz)².

Here E > 0 is the antiparallel exchange, K_i the easy-axis anisotropy and B_a the applied field along z. The last term is the demagnetizing energy of the film. The sign convention for the motion is

s_i ṁ_i = m_i × ∂u/∂m_i + α_i s_i m_i × ṁ_i.

(a) Linearize about m1 = +z, m2 = −z, assumed stable, and find the equation for the mode frequencies.

(b) Let E → ∞ at fixed δs = s1 − s2 ≠ 0. For the mode whose frequency stays finite, the ferromagnetic-like one, find α_eff = Im ω/|Re ω|. Show that it diverges as δs → 0. Does the decay rate diverge too?

(c) Find what replaces this result at finite E and weak damping, and evaluate it for the film described below.

**Hints**

1. Use ψ_i = m_ix + i m_iy. The operation z× on a transverse vector is then multiplication by i.
2. With ψ ∝ exp(iωt), decay means Im ω > 0.
3. In (b), ask which terms of the frequency equation grow with E.
4. In (c), solve without damping first, then treat damping as a small shift of the root.

**Solution**

(a) Write m1 = z + d1 and m2 = −z + d2, with d_i transverse and small. Changes of m_iz are of second order, so the demagnetizing term acts as a constant field. The internal field is B = B_a − μ0(M1 − M2). Define

c1 = 2K1 + B M1, c2 = 2K2 − B M2.

The energy gradients are then

∂u/∂m1 = E m2 − c1 z, ∂u/∂m2 = E m1 + c2 z.

To first order the torques are

m1 × ∂u/∂m1 = E z×d2 − (E + c1) d1×z = z×[(E + c1)d1 + E d2],

m2 × ∂u/∂m2 = −E z×d1 + (E + c2) d2×z = −z×[E d1 + (E + c2)d2].

The damping terms are α1 s1 z×ḋ1 and −α2 s2 z×ḋ2. Replacing z× by i gives

s1 ψ̇1 = i[(E + c1)ψ1 + Eψ2] + iα1 s1 ψ̇1,

s2 ψ̇2 = −i[Eψ1 + (E + c2)ψ2] − iα2 s2 ψ̇2.

Insert ψ̇ = iωψ, divide by i, and set a = s1(1 − iα1), b = s2(1 + iα2):

(aω − E − c1)ψ1 = Eψ2,

(bω + E + c2)ψ2 = −Eψ1.

Multiplying the two equations and cancelling ψ1ψ2 gives

(aω − E − c1)(bω + E + c2) = −E².

On expansion the E² terms cancel. With C = c1 + c2,

abω² + [E(a − b) + ac2 − bc1]ω − (EC + c1c2) = 0. (1)

The damping constants enter the large coefficient through

a − b = δs − iη, η = α1 s1 + α2 s2.

(b) Divide (1) by E and let E → ∞ with ω finite. What remains is (δs − iη)ω − C = 0, so

ω = C/(δs − iη) = C(δs + iη)/(δs² + η²). (2)

The other root grows in proportion to E and is the exchange mode. From (2), with C > 0 for stability,

α_eff = η/|δs| = (α1 s1 + α2 s2)/|s1 − s2|. (3)

As δs → 0 the numerator stays finite and positive, so α_eff diverges although α1 and α2 are finite.

The reason is visible in the rigid motion ψ1 = ψ, ψ2 = −ψ. Adding the two equations of motion cancels the exchange torques and leaves

δs ψ̇ = iCψ + iηψ̇.

The angular momenta subtract, but the losses add. To confirm the second point, take m_i × the equation of motion:

s_i m_i×ṁ_i = m_i(m_i·∂u/∂m_i) − ∂u/∂m_i − α_i s_i ṁ_i.

Its scalar product with ṁ_i, which is perpendicular to m_i, gives ṁ_i·∂u/∂m_i = −α_i s_i|ṁ_i|². Hence

u̇ = −Σ α_i s_i|ṁ_i|²,

which is −η|ψ̇|² for the rigid pair.

The decay rate does not diverge. By (2) it is Cη/(δs² + η²), which is at most C/η. What vanishes at δs = 0 is Re ω: the pair relaxes without precessing. The sense of precession reverses with the sign of δs.

Equation (2) required, among the dropped terms, abω²/E to be small compared with (δs − iη)ω. Inserting ω from (2) and taking |ab| ≈ s1s2 gives the condition

s1s2C/E ≪ δs² + η². (4)

Close to compensation this can fail for a real, finite E. Condition (4) secures ω to leading order when c1 and c2 are each of order C. The other dropped terms need |c1c2| ≪ EC and |ac2 − bc1| ≪ E|δs − iη|. An applied field near M1 = M2 can break these while (4) holds, because it adds about ±BM to c1 and c2 and leaves C almost unchanged. For the film below with M2 = M1 and K1, K2 lowered to 2 and 1 kJ/m³, the left side of (4) is 0.013 of the right, yet ω departs from (2) by 29% at B_a = 0.5 T. The ratio (3) is more delicate where |δs| ≪ η, because Re ω is then small: with unequal sublattices, a finite E generally moves the zero of Re ω slightly away from δs = 0, and (3) also needs |δs| to be large compared with that displacement.

(c) Take c1 and c2 of order C and much smaller than E. To leading order (1) becomes

abω²/E + (δs − iη)ω − C = 0. (5)

Without damping, ab = s1s2 and the roots are

ω0 = E(−δs ± D)/(2s1s2), D = √(δs² + 4s1s2C/E).

Since D > |δs|, the upper sign gives ω0 > 0 and the lower ω0 < 0. To first order in damping, ab ≈ s1s2[1 − i(α1 − α2)]. The left side of (5) therefore changes by −i(α1 − α2)s1s2ω0²/E − iηω0. Its slope at the root is 2s1s2ω0/E + δs = ±D. The shift of the root is minus the change over the slope:

Im ω = ω0[η + (α1 − α2)s1s2ω0/E]/(±D).

The sign of ±D is that of ω0, so the rate is positive when the bracket is. The ferromagnetic-like mode is the root of smaller magnitude, for which

s1s2|ω0|/E = (D − |δs|)/2 ≤ √(s1s2C/E).

The second term in the bracket is thus smaller than η by a factor of order √(C/E). Dropping it,

α_eff ≈ η/√(δs² + 4s1s2C/E), for η ≪ D. (6)

Far from compensation this returns (3). At compensation, where s1 = s2, it saturates at

α_eff ≈ [(α1 + α2)/2]√(E/C).

The sublattices are no longer rigidly antiparallel there. The first mode equation gives ψ1 + ψ2 = (aω − c1)ψ1/E. With |ω0| = √(EC)/s, the relative canting is about √(C/E). The two modes then have nearly equal |ω|, and the name ferromagnetic-like loses its meaning.

**Numbers for a film**

Take M1 = 500 kA/m, g1 = 2.2, g2 = 2.0, α1 = 0.010, α2 = 0.008, E = 50 MJ/m³, K1 = 20 kJ/m³, K2 = 10 kJ/m³ and B_a = 0. All are held fixed while M2 varies. Compensation requires M2 = M1g2/g1 = 454.5 kA/m. There

s1 = s2 = 2.584 μJ s/m³,

η = 2.584 × (0.010 + 0.008) = 0.0465 μJ s/m³,

C = 2(K1 + K2) − μ0(M1 − M2)² = 60.0 − 2.6 = 57.4 kJ/m³.

Hence √(C/E) = 0.0339, and (6) gives α_eff ≈ 0.0090/0.0339 = 0.266. The full equation (1) gives 0.277, about 31 times the mean sublattice damping. The same comparison at other M2 is:

| M2 (kA/m) | δs/s1 | full (1) | rigid (3) | saturated (6) |
|---|---|---|---|---|
| 350 | 0.230 | 0.068 | 0.070 | 0.069 |
| 400 | 0.120 | 0.127 | 0.142 | 0.128 |
| 440 | 0.032 | 0.248 | 0.555 | 0.243 |
| 454.5 | 0 | 0.277 | infinite | 0.266 |
| 470 | −0.034 | 0.241 | 0.537 | 0.235 |

At compensation the mode has a frequency of 99 GHz and an amplitude decay time of 5.8 ps. Its rate, 173 ns⁻¹, is far below the rigid value C/η = 1234 ns⁻¹. Condition (4) explains this: in units of s², its left side is C/E = 0.00115, while η² is only 0.00032.

The rigid divergence does appear when exchange is made very large. With E = 10¹³ J/m³, the ratio is 0.172, 1.79 and 18.0 for δs/s1 = 0.1, 0.01 and 0.001. These values come from differentiating the full nonlinear equation of motion, as a test of (3). The numerical output follows this text.

**Beside a real film.** The parameters are round values in the rough regime of GdFeCo, with sublattice 2 as gadolinium; the division of anisotropy between sublattices is arbitrary. The model assumes one temperature and one composition throughout, which a real film does not have. For a chosen slope |dM2/dT| = 1.5 kA/m per K, with M1 fixed, the crossover scale |δs| = 2√(s1s2C/E), at which (6) has fallen to about 1/√2 of its peak, corresponds to about 20 K. A 1 K error at compensation shifts Re ω by 32 ns⁻¹, or 0.18 of the decay rate. By linear extrapolation, a 5 K offset between regions moves their frequencies apart by almost one decay rate, and for two equal regions that do not interact, lying 2.5 K either side of compensation, the combined absorption line is about 1.3 times as wide as the line at compensation. The decay rate also changes with temperature, so with one region at compensation and the other 5 K away the factor lies between about 1.15 and 1.5, depending on the side and on the polarization of the drive. The effect of thermal motion depends on the volume that moves together: equipartition, Cθ²/2 = k_BT per patch volume, gives an rms tilt of 4.4° at 300 K for an isolated 50 × 50 × 10 nm³ patch, so for that patch neglected terms of relative order θ² are about 0.6%; they grow as the inverse of the volume. Damping that couples the two sublattices is also omitted; it would change η, and its size is not estimated here.

**Variation 1: when does precession stop at finite exchange?**

Take equal sublattices, s1 = s2 = s, α1 = α2 = α, c1 = c2 = c, with B = 0. Then ab = s²(1 + α²) and a − b = −2iαs, so (1) reads

s²(1 + α²)ω² − 2iαs(E + c)ω − c(2E + c) = 0.

The quantity under the root in its solution is

(1 + α²)c(2E + c) − α²(E + c)² = c(2E + c) − α²E²,

because (E + c)² − c(2E + c) = E². Therefore

ω = [iα(E + c) ± √(c(2E + c) − α²E²)]/[s(1 + α²)].

Precession stops when α exceeds √(c(2E + c))/E, which is close to √(C/E) with C = 2c. For c = 30 kJ/m³ and E = 50 MJ/m³ the threshold is α = 0.0346. The film above, with mean damping 0.009, is well below it.

This settles the order of limits. At fixed α > 0, letting E → ∞ crosses the threshold, both roots become imaginary, and α_eff at compensation is infinite for these equal sublattices. With unequal sublattices a small Re ω generally survives at finite E, and α_eff of the slower mode grows without bound as E → ∞. The faster root grows in proportion to E and dominates the sum of the roots, so the slower root approaches the product of the roots divided by their sum, which tends to

ω → ic/(αs) = iC/η,

in agreement with (2).

Below the threshold and for c ≪ E, the ratio is r/√(1 − r²) with r = α√(E/C). Putting r = 0.266 gives 0.276, so damping beyond first order accounts for most of the gap between 0.266 and 0.277 in the film.

**Variation 2: what happens at magnetization compensation?**

Set M1 = M2 = M with g1 ≠ g2. Then s_i = Mħ/(g_i μ_B), the common factor cancels in (3), and multiplying numerator and denominator by g1g2 gives

α_eff = (α1g2 + α2g1)/|g2 − g1|.

For the film this is (0.0200 + 0.0176)/0.2 = 0.188, while the full equation gives 0.152 because exchange is finite. Zero net magnetization therefore does not cause the divergence; zero net angular momentum does. The two points coincide if g1 = g2.

Computed values

```
INPUTS (round values, rough GdFeCo regime)
M1 = 500 kA/m; g1, g2 = 2.2, 2.0
alpha1, alpha2 = 0.01, 0.008
exchange E = 50 MJ/m3; applied field = 0.0 T
K1, K2 = 20, 10 kJ/m3
s1 = 2.5844 uJ s/m3
exchange field on sublattice 1, E/M1 = 100 T
SCAN: f is signed by precession sense; rate = Im omega
M2 kA/m | ds/s1 | C kJ/m3 | f GHz | rate 1/ns | full | formal | saturated
350.0 | 0.2300 | 31.73 | 8.26 | 3.55 | 0.0683 | 0.0703 | 0.0690
400.0 | 0.1200 | 47.43 | 22.41 | 17.85 | 0.1268 | 0.1420 | 0.1279
440.0 | 0.0320 | 55.48 | 61.47 | 95.88 | 0.2482 | 0.5545 | 0.2433
454.5 | 0.0000 | 57.40 | 99.47 | 172.94 | 0.2767 | infinite | 0.2656
470.0 | -0.0340 | 58.87 | -62.65 | 94.79 | 0.2408 | 0.5374 | 0.2354
500.0 | -0.1000 | 60.00 | -32.25 | 30.82 | 0.1521 | 0.1880 | 0.1521
AT ANGULAR-MOMENTUM COMPENSATION
M2 = 454.55 kA/m; M1-M2 = 45.45 kA/m
eta = 0.04652 uJ s/m3; C = 57.40 kJ/m3
other mode: f = -101.71 GHz, rate = 175.46 1/ns
amplitude decay time of listed mode = 5.78 ps
canting |psi1+psi2|/|psi1| = 0.0333; sqrt(C/E) = 0.0339
mean alpha = 0.0090; needed to stop precession, about 0.0339
rigid-limit largest rate C/eta = 1234.0 1/ns
RIGID LIMIT, E = 1e13 J/m3: ds/s1 | damping ratio | rate 1/ns
0.100 | 0.1720 | 32.07
0.010 | 1.7920 | 936.19
0.001 | 17.9913 | 1229.64
NEGLECTED EFFECTS
chosen |dM2/dT| = 1.5 kA/m/K; temperature = 300 K
saturation half-width |ds|/s1 = 0.0678, or 20.5 K
M2 = 400.0 kA/m: shift of Re omega per 1 K = 4.43 1/ns, over rate = 0.248
M2 = 454.5 kA/m: shift of Re omega per 1 K = 31.87 1/ns, over rate = 0.184
rms thermal tilt, 50x50x10 nm3 patch = 0.0760 rad = 4.35 deg
TEST ERRORS (relative, largest)
secular equation 4.2e-13; rigid limit 3.9e-05
saturation formula, weak damping: 0.0107 at E, 0.000384 at 100 E
symmetric case: threshold alpha = 0.03465
```
